# Equilibrium Green-Function Density on a Complex Contour: Poles, Convergence and Cost

A well in a silicon nanowire channel holds 6.567 electrons in the model treated here. Integrate its spectral function along the real energy axis, with a broadening of 0.05 meV and a uniform step of 0.10 meV, and about 4200 energies give 6.914 electrons if a grid point falls on the bound level. They give 6.240 if the level lies midway between two points. A Poisson solver fed with this charge sees it swing by up to 0.67 electron as the potential moves the level across the grid. Without broadening, integration over the lead continuum misses the bound level altogether and returns 2.674 electrons.

A contour in the upper half of the energy plane removes both faults. Its cost does not depend on how narrow the levels are.

## Model and density

The channel is a one-subband chain with spacing $a$, hopping $-t$, $t=\hbar^2/(2ma^2)$, and site energy $H_{ii}=2t+U_i$. Two semi-infinite leads have $U=0$. Chemical potential $\mu$ and temperature $T$ are common to the whole system, transport is coherent, and $U$ is prescribed. The factor $g$ counts spin and equivalent valleys.

With eigenstates $\psi_\alpha$ of the whole system,

$$G_{ii}(z)=\sum_\alpha\frac{|\psi_\alpha(i)|^2}{z-E_\alpha},\qquad n_i=g\sum_\alpha f(E_\alpha)|\psi_\alpha(i)|^2,$$

where $f(z)=1/(1+e^{(z-\mu)/kT})$ and the sum includes the continuum. Since $\mathrm{Im}\,1/(E+i0-E_\alpha)=-\pi\delta(E-E_\alpha)$,

$$n_i=-\frac g\pi\,\mathrm{Im}\int f(E)\,G_{ii}(E+i0)\,dE .$$

**Leads.** The end site of a lead has Green function $\gamma=1/(z-2t-t^2\gamma)$. Put $\gamma=-\lambda/t$; then $-t/\lambda=z-2t+t\lambda$, so

$$z=2t-t(\lambda+1/\lambda),\qquad \Sigma=t^2\gamma=-t\lambda,\qquad|\lambda|<1 .$$

The root with $|\lambda|<1$ decays into the lead.

**Channel.** Eliminating sites one by one from the left gives $\sigma^L_1=\Sigma$ and $\sigma^L_{i+1}=t^2/(z-H_{ii}-\sigma^L_i)$. The same recursion from the right gives $\sigma^R_i$, and

$$G_{ii}=\frac1{z-H_{ii}-\sigma^L_i-\sigma^R_i}.$$

For $\mathrm{Im}\,z>0$ each $\sigma$ has $\mathrm{Im}\,\sigma\le0$, so every denominator has imaginary part at least $\mathrm{Im}\,z$ and cannot vanish. One energy costs a number of operations proportional to the number of sites.

## The contour

Choose $E_{low}$ below the whole spectrum. Below it $G_{ii}$ is real and contributes nothing, so the integral may start there. A safe choice needs no eigenvalues: the hopping part of the energy is $t\sum_i|\psi_i-\psi_{i+1}|^2\ge0$, so the spectrum lies above $\min(0,\min U)$.

Take a rectangle with its base on the real axis from $E_{low}$ to $E_{up}=\mu+XkT$, and its top at height $\Delta=2\pi N_pkT$. Inside it $G$ is analytic, while $f$ has poles at

$$z_n=\mu+i\pi kT(2n+1),\qquad n=0,\dots,N_p-1 .$$

Near $z_n$ the denominator of $f$ is $1-e^{(z-z_n)/kT}\approx-(z-z_n)/kT$, so the residue is $-kT$. Let $J$ denote integrals of $fG_{ii}$, taken rightward or upward. Going round counterclockwise,

$$J_{base}+J_{right}-J_{top}-J_{left}=2\pi i(-kT)\sum_nG_{ii}(z_n).$$

On the right side and on the real axis beyond it, $f$ is of order $e^{-X}$; both pieces are dropped. On the left side $dz=i\,dy$, and $\mathrm{Im}(i\,fG)=\mathrm{Re}(fG)$. On the top, $f(E+i\Delta)=f(E)$, because $\Delta$ is a multiple of the period $2\pi kT$. Multiplying $J_{base}$ by $-g/\pi$ and taking the imaginary part gives

$$n_i=-\frac g\pi\int_0^\Delta\!\mathrm{Re}[fG_{ii}(E_{low}+iy)]\,dy-\frac g\pi\int_{E_{low}}^{E_{up}}\! f(E)\,\mathrm{Im}\,G_{ii}(E+i\Delta)\,dE+2gkT\sum_{n<N_p}\mathrm{Re}\,G_{ii}(z_n).$$

The pole term is positive because $-\frac g\pi\mathrm{Im}(-2\pi i\,kT\,G)=2gkT\,\mathrm{Re}\,G$. The horizontal term is a real-axis density with the large broadening $\Delta$. The other two terms remove the bias of that broadening.

```
density(U, mu, kT, X, Np, M, Mv):
  Elow = mu - X*kT     # require Elow < min(0, min U)
  D = 2*pi*Np*kT;  n = 0
  for y, w in Gauss(0, D, Mv):
      z = Elow + i*y
      n -= g/pi * w * Re( f(z)*G(z) )
  for E, w in Gauss(Elow, mu + X*kT, M):
      n -= g/pi * w * f(E) * Im G(E + i*D)
  for k = 0 .. Np-1:
      n += 2*g*kT * Re G(mu + i*pi*kT*(2k+1))
  return n             # G(z) holds all diagonal elements
```

## Worked case

The example is a [110] silicon wire of 3 nm × 5 nm cross-section, with the 3 nm side along [001], at 77 K, so $kT=6.635$ meV. The transport mass is $0.19\,m_0$ and $g=4$ (two spins, two valleys). Two barriers, 0.10 eV high and 4 nm long, enclose an 8 nm well of depth 0.06 eV. The chemical potential is 0.020 eV above the lead edge. With $a=0.25$ nm there are 64 sites and $t=3.208$ eV. Taking $X=32$ gives $E_{low}=0.020-32(0.006635)=-0.1923$ eV, safely below $-0.06$ eV.

The well has one bound state at $-41.35$ meV, with 97.3% of its weight inside the well, and a resonance at 12.01 meV with full width 0.284 meV. For $N_p=1$, in electrons,

$$1.2456+5.1033+0.2179=6.5668$$

for the vertical leg, horizontal leg and pole. For $N_p=2$ the parts are $2.4228+4.4696-0.3256$, and for $N_p=4$ they are $4.4648+3.6798-1.5778$, with the same sum. A negative pole term is no error. From the eigenstate sum,

$$\mathrm{Re}\,G_{ii}(\mu+i\omega)=\sum_\alpha|\psi_\alpha(i)|^2\frac{\mu-E_\alpha}{(\mu-E_\alpha)^2+\omega^2}.$$

States below $\mu$ count positively and states above it negatively. The sign of the sum depends on their balance at the given $\omega$. When $\omega$ far exceeds the bandwidth $4t$, the sum tends to $(\mu-H_{ii})/\omega^2$, because $\sum_\alpha E_\alpha|\psi_\alpha(i)|^2=H_{ii}$. This limit is negative here, since $H_{ii}\approx2t$ lies far above $\mu$.

An independent test diagonalized a closed chain with 100 nm of lead on each side. For $N_p=1,2,4$ no site occupation differed from the contour value by more than $6\times10^{-15}$. The closed ends hardly matter, because an echo from them enters $G(z_n)$ with a factor $e^{-2L\,\mathrm{Im}\,k}$. At $z_0$ the lead wavenumber has $\mathrm{Im}\,k\approx0.15$ nm$^{-1}$, so $L=100$ nm gives about $10^{-13}$ even before the barriers reduce it.

## Convergence of the horizontal leg

Write $E=\mu+XkTs$ with $-1\le s\le1$. The leg runs midway between Fermi poles, and the nearest two are at $s_0=\pm i\pi/X$.

Consider the $M$-point Gauss–Legendre error $e_M$ for $1/(s_0-s)$. The quotient $[P_M(s_0)-P_M(s)]/(s_0-s)$ is a polynomial in $s$ of degree $M-1$, which the rule integrates without error. At the nodes $P_M(s_j)=0$, hence

$$P_M(s_0)\,e_M=\int_{-1}^1\frac{P_M(s)}{s_0-s}\,ds .$$

Both $P_M(s_0)$ and the integral obey the Legendre recursion in $M$, which for large $M$ becomes $u_{M+1}-2s_0u_M+u_{M-1}=0$. Its solutions go as $v^{\pm M}$, where $v=s_0+\sqrt{s_0^2-1}$ and $|v|>1$. $P_M$ grows. The integral falls as $s_0^{-M-1}$ at large $s_0$, so it is the decaying solution. 
For the prefactor, call the integral $q_M$. The full recursion $(M+1)u_{M+1}=(2M+1)s_0u_M-Mu_{M-1}$ keeps $M(P_Mq_{M-1}-P_{M-1}q_M)$ constant, and at $M=1$ it equals 2. With $P_M\approx vP_{M-1}$ and $q_{M-1}\approx vq_M$ this gives $P_Mq_M\approx2/[M(v-1/v)]$. Laplace's integral $P_M(s_0)=\frac1\pi\int_0^\pi(s_0+\sqrt{s_0^2-1}\cos\varphi)^M d\varphi$ is dominated by small $\varphi$, where a Gaussian approximation gives $P_M^2\approx v^{2M+1}/[\pi M(v-1/v)]$. Dividing the two results, $e_M=q_M/P_M\approx2\pi v^{-(2M+1)}$.

For $s_0=i\pi/X$, $v=i\rho$ with $\ln\rho=\mathrm{asinh}(\pi/X)$. Let $F$ be the analytic continuation of $\mathrm{Im}\,G(E+i\Delta)$. Near the upper pole the integrand is $kT\,F/(z_0'-E)$, with $z_0'=\mu+i\pi kT$, and the lower pole gives the complex conjugate error. The two add to

$$4\pi kT(-1)^M\,\mathrm{Im}F(z_0')\,\rho^{-(2M+1)} .$$

Continuation gives $F(z_0')=[G(z_{N_p})-G(z_{N_p-1})^*]/2i$, so $\mathrm{Im}F=-\frac12\mathrm{Re}[G(z_{N_p})-G(z_{N_p-1})]$. After multiplication by $-g/\pi$ the density error has magnitude

$$|\delta n|\approx2gkT\,\big|\mathrm{Re}\,G(z_{N_p})-\mathrm{Re}\,G(z_{N_p-1})\big|\,e^{-(2M+1)\,\mathrm{asinh}(\pi/X)} .$$

The prefactor is the difference between the last pole term included and the first one left out.

Singularities of $G$ do not spoil this rate. Curves of constant $|v|$ are ellipses, and the one through the nearest Fermi poles rises to height $\pi/X$. Singularities of $G$ are on or below the real axis, at least $2\pi/X$ from the leg in units of $s$, hence outside the ellipse. The rate is thus independent of level widths and of $N_p\ge1$. At fixed $X$ it is independent of $T$ as well.

For $X=32$ the predicted rate is $2\,\mathrm{asinh}(\pi/32)=0.1960$ per point. Fits gave 0.1961 for $N_p=1$ and 0.1960 for $N_p=3$ at 77 K, and 0.1960 for $N_p=2$ at 300 K. For $X=24$ the fit gave 0.2610 against 0.2611.

The prefactor can be checked from the pole sums above. The first pole gives 0.2179 and the second $-0.3256-0.2179=-0.5435$, a difference of 0.761 electron. For $N_p=1$ an error of $10^{-6}$ then needs $2M+1=\ln(0.761\times10^6)/0.0980=138$, or $M=69$. A search in steps of two found 70. With 10 vertical points and one pole, that is 81 evaluations.

More poles can lower the prefactor. For $N_p=2$ the error was $3.0\times10^{-5}$ at $M=40$ and $1.2\times10^{-8}$ at $M=80$, which by interpolation puts $10^{-6}$ near $M=58$.

**Choice of $X$.** For $X\gg\pi$, an error factor $\varepsilon$ needs $M\approx X\ln(1/\varepsilon)/2\pi$. The dropped tail asks for $X\approx\ln(1/\varepsilon)$, so $M\approx\ln^2(1/\varepsilon)/2\pi$. This holds while $XkT$ reaches below the spectrum. Here the well bottom is 80 meV below $\mu$, and $X=32$ suffices down to about 29 K. At lower temperature $X$ must grow as $1/T$ on this symmetric leg, and $M$ grows with it.

**Vertical leg.** For $N_p=1$ its half length is 20.8 meV and the bound state is 151 meV from its foot. In scaled units that singularity is at $-1-7.2i$, where $|v|\approx15$. Ten points leave a factor $|v|^{-21}\sim10^{-24}$. Placing $E_{low}$ close under a level would lose this advantage.

## Why not use the poles alone?

The partial-fraction expansion of the Fermi function is

$$f(E)=\frac12+2kT\sum_{n\ge0}\frac{\mu-E}{(\mu-E)^2+\omega_n^2},\qquad\omega_n=\pi kT(2n+1).$$

Averaged over the eigenstates at site $i$, it gives $n_i=g[\frac12+2kT\sum_n\mathrm{Re}\,G_{ii}(z_n)]$, with no integral left. Stop after $N$ poles, with $\omega_N$ far above the bandwidth $4t$. In the remainder $(\mu-E)^2$ is negligible beside $\omega_n^2$, and $\sum_\alpha E_\alpha|\psi_\alpha(i)|^2=H_{ii}$. With $\sum_{n\ge N}(2n+1)^{-2}\approx1/4N$, the missing part is

$$-2gkT\,\frac{H_{ii}-\mu}{(\pi kT)^2}\,\frac1{4N}=-\frac{g(H_{ii}-\mu)}{2\pi^2kT\,N}.$$

For the 32 well sites and $N=20\,000$ this is $-0.30964$ electron; the computed remainder is $-0.30963$. Reaching $10^{-6}$ would take about $6\times10^9$ poles. The large $H_{ii}-\mu\approx6.3$ eV comes from the lattice band, most of which is empty. The horizontal leg avoids this tail because $f$ cuts the band off.

## What the real axis costs

**Finite broadening.** Replace $G(E+i0)$ by $G(E+i\eta)\approx G+i\eta G'$. The density changes by $-(g\eta/\pi)\mathrm{Re}\int fG'\,dE$. Integrate by parts, with $f(E_{low})\approx1$ and $f\approx0$ at the upper end:

$$\delta n_i=\frac{g\eta}\pi\left[\mathrm{Re}\,G_{ii}(E_{low})+\mathrm{Re}\int f'(E)\,G_{ii}(E+i0)\,dE\right].$$

For the well this is $-84.18$ electrons per eV of $\eta$; direct integration at $\eta=0.10$ and 0.05 meV, extrapolated to $\eta=0$, gave $-84.175$ (with the step a third of $\eta$).

The grid adds a second error. A uniform step $h$ samples the bound level's Lorentzian, and Poisson summation gives its apparent weight as $1+2\sum_{k\ge1}q^k\cos(2\pi k\delta/h)$, where $q=e^{-2\pi\eta/h}$ and $\delta$ is the distance from level to grid point. The sum is $(1+q)/(1-q)$ on the level and $(1-q)/(1+q)$ midway. Half the difference is $2q/(1-q^2)=1/\sinh(2\pi\eta/h)$. The bound charge in the well is 3.893 electrons, and at $h=2\eta$ the half swing is $3.893/\sinh\pi=0.337$ electron, as in the opening example.

For $10^{-6}$ electron the bias demands $\eta=10^{-6}/84.18=1.2\times10^{-8}$ eV. At small $q$ the half swing is $2q$ times the bound charge; holding it to $10^{-6}$ electron as well needs $h=2\pi\eta/\ln(7.8\times10^6)=4.7\times10^{-9}$ eV. Over the 0.425 eV from $E_{low}$ to $E_{up}$ the estimate is $9\times10^7$ points for a uniform grid without extrapolation in $\eta$.

**A better real-axis rule.** Slow convergence is a fault of this grid, not of the real axis as such. In the band set $\lambda=e^{i\theta}$, so $E=2t(1-\cos\theta)$ and $dE=2t\sin\theta\,d\theta$. Changing $\theta$ to $-\theta$ conjugates $G$, so $\mathrm{Im}\,G\sin\theta$ is even as well as periodic. An $m$-point midpoint rule on $(0,\pi)$ is then half of a $2m$-point periodic rule. Its error falls as $e^{-2md}$, where $d$ is the distance from the real $\theta$ axis to the nearest singularity. No $\eta$ is needed, but the bound charge must be added separately.

The singularities of $G$ follow from $(z-H-\Sigma P)\psi=0$, where $P$ projects on the two end sites. Put $\kappa=1/\lambda$ and multiply by $-\kappa$:

$$[t\kappa^2+(H-2t)\kappa+t(1-P)]\psi=0 .$$

This quadratic eigenproblem gives bound states at $|\kappa|>1$. Resonances lie at $|\kappa|<1$, as do virtual states, which have real $\kappa$. For a narrow resonance of full width $\Gamma$, $d\approx\Gamma/(4t\sin\theta)$. Here $d=3.62\times10^{-4}$, while the nearest Fermi pole is about 0.04 away. The measured rate was $7.21\times10^{-4}$ per point against $2d=7.24\times10^{-4}$.

An error of $10^{-6}$ took 1884 evaluations below $E_{up}$, found in steps of 8% in $m$, against 81 on the contour with $X=32$. Halving $\Gamma$ would double the first number and leave the contour's rate unchanged. Adaptive real-axis rules were not compared.

## Failure modes

- **Contour starts too high.** If $E_{low}$ passes above a bound level, the density loses $gf(E_B)|\psi_B(i)|^2$. Starting at $E_B/2$ lost 3.893 electrons, the whole bound charge in the well. In a Poisson loop, reset $E_{low}$ whenever $U$ changes.
- **Wrong height.** At an odd multiple of $\pi kT$ the horizontal leg runs through a Fermi pole.
- **Wrong lead root.** Compute the larger root of $\lambda+1/\lambda=(2t-z)/t$ and invert it. Direct subtraction for the small root loses digits at large $|z|$.
- **Bias.** With two chemical potentials the density has an extra term, $(f_L-f_R)$ times a product of retarded and advanced functions. Their singularities lie on both sides of the axis, so this contour does not apply to that term.

## Beside a real device

The masses and dimensions are rough typical values for a silicon wire with heavily doped leads at cryogenic temperature. The reservoir density is $2.5\times10^{19}$ cm$^{-3}$, and the mid-well density of $5.1\times10^{19}$ cm$^{-3}$ implies strong accumulation. At 77 K the second subband and the other valleys, placed by a hard-wall estimate with parabolic bands 136 and 143 meV higher, add less than $3\times10^{-4}$ electron. At 300 K, with $\mu$ and $U$ held fixed, they add 0.97 to the model's 5.75, so one subband no longer suffices. These figures are sensitive to the offsets. A nonparabolicity coefficient of 0.5 eV$^{-1}$ applied to the confinement energies lowers the offsets to about 116 and 121 meV, and the added charge rises to about 0.006 electron at 77 K and about 2 electrons at 300 K. The mean-field treatment of Coulomb repulsion is strained: with a 1 nm oxide, charging costs about 36 meV per electron, over five times $kT$, so a fractional mean-field occupation of the well is doubtful. If the well contains no donors, holding its charge takes about 0.24 V across the oxide; the prescribed $U$ is taken to be the channel potential that results. A rough mobility of 500 cm$^2$/Vs implies a collisional broadening of 12 meV, far above the resonance width. A constant $\eta$ of half that size lowers the well charge by about 0.2 electron when the spectral function is integrated over the whole axis. The linear bias formula overstates this, because $\eta$ is then close to $kT$ and because its first term is the charge in the Lorentzian tails cut off below $E_{low}$. Nonparabolicity, with a coefficient of 0.5 eV$^{-1}$, raises the transport mass by about 12% at the confinement energy of 125 meV. With $\mu$ and $U$ held fixed this adds about half an electron. Halving $a$ moves the charge by only $-0.02$. As a physical estimate the well charge is therefore uncertain by at least half an electron, even before the doubt about the mean field; the further digits measure the integration and not the device.

## Table of computed values

```
T = 77 K, kT = 6.6353 meV, mu = 0.020 eV, g = 4
mass = 0.19 m0, spacing = 0.25 nm, hopping t = 3.2084 eV, sites = 64
barriers 0.1 eV x 4.0 nm, well -0.06 eV x 8.0 nm
contour start E_low = -0.1923 eV, X = 32
reservoir density = 0.3816 /nm = 2.54e+19 cm^-3
mid-well density = 0.7719 /nm = 5.15e+19 cm^-3
well charge, contour = 6.5668048835 electrons
well charge, closed chain = 6.5668048835 electrons
largest site difference = 6.0e-15 electrons
N_p=1: height 41.69 meV; vertical 1.245576, horizontal 5.103305, poles 0.217924 electrons
N_p=2: height 83.38 meV; vertical 2.422767, horizontal 4.469602, poles -0.325564 electrons
N_p=4: height 166.76 meV; vertical 4.464801, horizontal 3.679832, poles -1.577828 electrons
bound state = -41.3505 meV, weight in well = 0.97326
bound charge in well = 3.892651 electrons
charge lost if contour starts at E_B/2 = 3.892651 electrons
resonance = 12.0109 meV, full width = 0.2840 meV
contour rate per point, T=77 K X=32 N_p=1: measured 0.1961, predicted 0.1960
contour rate per point, T=77 K X=32 N_p=3: measured 0.1960, predicted 0.1960
contour rate per point, T=77 K X=24 N_p=2: measured 0.2610, predicted 0.2611
contour rate per point, T=300 K X=32 N_p=2: measured 0.1960, predicted 0.1960
contour error, M=20: 1.50e-03 electrons
contour error, M=40: 3.02e-05 electrons
contour error, M=80: 1.19e-08 electrons
contour error, M=120: 4.65e-12 electrons
poles only, N=20000: error -0.30963, predicted -0.30964 electrons
eta bias slope: measured -84.175, formula -84.178 electrons/eV
eta=0.05 meV, h=0.10 meV: grid on level 6.9142, between 6.2401 electrons
half swing: measured 0.33704, formula 0.33706 electrons
theta-grid distance d = 3.6182e-04; rate: measured 7.2134e-04, 2d = 7.2363e-04
theta grid m=35929 (3087 used): continuum charge 2.674154 electrons
evaluations for error 1e-06 electron:
  contour, N_p=1: 81 (horizontal 70, vertical 10, pole 1)
  theta grid plus bound state: 1884 (m = 21925)
  finite eta, estimate: 9.0e+07 (eta = 1.2e-08 eV)
  poles only, estimate: 6.2e+09
neglected: second subband at +136.2 meV, other valleys at +143.1 meV
  77 K well charge: model 6.5668, second subband 4.88e-05, other valleys 1.89e-04 electrons
  300 K well charge: model 5.7516, second subband 2.29e-01, other valleys 7.36e-01 electrons
  charging energy (1 nm oxide) = 36.2 meV per electron
  gate voltage to hold the well charge = 0.238 V
  collisional broadening at 500 cm2/Vs = 12.19 meV
  nonparabolicity (0.5 /eV) at 0.08 eV = 4.0 percent
  charge change when spacing is halved = -0.02111 electrons
```
